# Temperature of equal single and double anchoring of a surface precursor: a program that tests the result

```python
"""
Result under test: a singly anchored precursor and its own adjacent hydroxyl
turn into a doubly anchored precursor plus one gas molecule. Both surface
forms are equally populated at
    T_eq = dH / (dS0 - k ln(p/p0)).
dH: reaction enthalpy (eV); dS0: reaction entropy (eV/K) with gas at p0;
p: byproduct partial pressure (Pa); p0 = 1 bar; k: Boltzmann constant (eV/K);
x: fraction of precursors that are doubly anchored.
The independent road sums quantum levels of methane in a box and counts all
distributions of a finite set of surface sites with the released molecules.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp

k = const.k / const.e
dH, dS0 = 0.6, 1.2e-3
p0, p = const.bar, 1e-3 * const.bar
mass = (12.011 + 4 * 1.008) * const.atomic_mass
GAS_MOLECULES = 1_000_000
SITES = 200


def T_fraction(x, pressure, enthalpy=dH, hydroxyls=1, standard=p0):
    """Closed formula for the temperature at which a fraction x is double."""
    entropy = dS0 - k * np.log(pressure / standard) + k * np.log(hydroxyls)
    return enthalpy / (entropy - k * np.log(x / (1 - x)))


def log_q_box(T, pressure):
    """Log of the translational level sum in a cube holding the gas."""
    side = (GAS_MOLECULES * const.k * T / pressure) ** (1 / 3)
    a = const.h**2 / (8 * mass * side**2 * const.k * T)
    n = np.arange(1, int(np.sqrt(40 / a)) + 2, dtype=float)
    return 3 * np.log(np.exp(-a * n * n).sum())


def mu_box(T, pressure):
    """Translational chemical potential in eV from the level sum."""
    return -k * T * (log_q_box(T, pressure) - np.log(GAS_MOLECULES))


def counted_fraction(T, pressure, hydroxyls=1):
    """Mean double fraction from the count of sites plus gas molecules."""
    n = np.arange(SITES + 1)
    surface_energy = dH - T * dS0 - mu_box(T, p0)
    log_w = (gammaln(SITES + 1) - gammaln(n + 1) - gammaln(SITES - n + 1)
             + n * np.log(hydroxyls) - n * surface_energy / (k * T)
             + n * log_q_box(T, pressure)
             - gammaln(GAS_MOLECULES + n + 1) + gammaln(GAS_MOLECULES + 1))
    weights = np.exp(log_w - logsumexp(log_w))
    return float(weights @ n) / SITES


def counted_T_equal(pressure):
    return brentq(lambda T: counted_fraction(T, pressure) - 0.5,
                  200, 700, xtol=1e-6)


# Crossover temperature and populations against the explicit count.
# Finite gas and box edges alter the fraction by about 1e-4 at most.
T_eq = T_fraction(0.5, p)
T_count = counted_T_equal(p)
assert abs(T_count - T_eq) < 0.02
for pressure in (0.1 * p, p, 10 * p, p0):
    for x in (0.1, 0.5, 0.9):
        T = T_fraction(x, pressure)
        assert abs(counted_fraction(T, pressure) - x) < 2e-4
assert counted_fraction(T_eq - 20, p) < 0.5 < counted_fraction(T_eq + 20, p)

# Pressure term of the gas chemical potential.
mu_shift = mu_box(T_eq, p) - mu_box(T_eq, p0)
pressure_term = k * T_eq * np.log(p / p0)
assert abs(mu_shift - pressure_term) < 1e-5

# Pressure slope from counted crossover temperatures.
slope = np.log(10) * k * T_eq**2 / dH
step = 1.2
slope_count = ((counted_T_equal(p * step) - counted_T_equal(p / step))
               / (2 * np.log10(step)))
assert abs(slope_count / slope - 1) < 2e-3

# Translational entropy of methane: derivative of summed mu against formula.
S_trans = -(mu_box(T_eq + 1, p0) - mu_box(T_eq - 1, p0)) / 2
wavelength = const.h / np.sqrt(2 * np.pi * mass * const.k * T_eq)
S_formula = k * (np.log(const.k * T_eq / (p0 * wavelength**3)) + 2.5)
assert abs(S_trans / S_formula - 1) < 1e-4

# Two equivalent hydroxyls for each precursor.
T_two = T_fraction(0.5, p, hydroxyls=2)
assert abs(counted_fraction(T_two, p, hydroxyls=2) - 0.5) < 2e-4


# One hydroxyl shared by two precursors: at most one can be double.
def shared_fraction(w):
    states = [s for s in product((0, 1), repeat=2) if sum(s) < 2]
    weights = np.array([w ** sum(s) for s in states])
    doubles = np.array([sum(s) / 2 for s in states])
    return float(weights @ doubles / weights.sum())


def weight_double(T):
    return np.exp(-(dH - T * dS0 + k * T * np.log(p / p0)) / (k * T))


for w in (0.1, 1.0, 50.0, 1e4):
    assert abs(shared_fraction(w) - w / (1 + 2 * w)) < 1e-12
    assert shared_fraction(w) < 0.5

# Constant reaction heat capacity, with dH and dS0 taken at T_ref.
T_ref = 298.15


def dG_heat(T, cp):
    return (dH + cp * (T - T_ref) - T * (dS0 + cp * np.log(T / T_ref))
            + k * T * np.log(p / p0))


T_heat = {}
for units in (-2, 4):
    cp = units * k
    root = brentq(dG_heat, 200, 500, args=(cp,))
    enthalpy = dH + quad(lambda t: cp, T_ref, root)[0]
    entropy = dS0 + quad(lambda t: cp / t, T_ref, root)[0]
    assert abs(enthalpy - root * entropy + k * root * np.log(p / p0)) < 1e-9
    T_heat[units] = root

# Kinetics with an illustrative activation free energy.
barrier = 1.0


def rates(T):
    forward = const.k * T / const.h * np.exp(-barrier / (k * T))
    x = counted_fraction(T, p)
    return forward, forward * (1 - x) / x


relaxation = {}
for T in (T_eq, 500.0):
    forward, reverse = rates(T)
    tau = 1 / (forward + reverse)
    matrix = np.array([[-forward, reverse], [forward, -reverse]])
    double_after_tau = (expm(matrix * tau) @ np.array([1.0, 0.0]))[1]
    expected = counted_fraction(T, p) * (1 - np.exp(-1))
    assert abs(double_after_tau - expected) < 1e-8
    relaxation[T] = tau

T10, T90 = T_fraction(0.1, p), T_fraction(0.9, p)
T_bar = T_fraction(0.5, p0)
T_wrong = dH / (dS0 + k * np.log(p / p0))
T_atm = T_fraction(0.5, p, standard=const.atm)
density_nm3 = p / (const.k * T_eq) * 1e-27
x_500 = counted_fraction(500.0, p)
assert abs(x_500 - weight_double(500.0) / (1 + weight_double(500.0))) < 1e-5

print(f"Reaction enthalpy: {dH:.2f} eV")
print(f"Standard reaction entropy: {dS0*1e3:.2f} meV/K")
print(f"Standard pressure: {p0/const.bar:.0f} bar")
print(f"Byproduct pressure: {p/100:.2f} mbar = {p/const.torr:.3f} Torr")
print(f"Boltzmann constant: {k*1e3:.6f} meV/K")
print(f"ln(p/p0): {np.log(p/p0):.4f}")
print(f"Entropy gain -k ln(p/p0): {-k*np.log(p/p0)*1e3:.4f} meV/K")
print(f"Reaction entropy at p: {(dS0-k*np.log(p/p0))*1e3:.4f} meV/K")
print(f"T_eq from formula: {T_eq:.2f} K = {T_eq-const.zero_Celsius:.1f} C")
print(f"T_eq from explicit count: {T_count:.2f} K")
print(f"Standard free energy at T_eq: {dH-T_eq*dS0:.4f} eV")
print(f"Pressure term at T_eq, formula: {pressure_term:.4f} eV")
print(f"Pressure term at T_eq, level sum: {mu_shift:.4f} eV")
print(f"Temperature for 10 % double: {T10:.1f} K")
print(f"Temperature for 90 % double: {T90:.1f} K")
print(f"10-90 % width: {T90-T10:.1f} K")
print(f"Slope of T_eq, formula: {slope:.2f} K per decade of pressure")
print(f"Slope of T_eq, count: {slope_count:.2f} K per decade of pressure")
for mbar in (1e-3, 0.1, 10.0):
    print(f"T_eq at {mbar:g} mbar: {T_fraction(0.5, mbar*100):.1f} K")
print(f"T_eq at 1 bar (pressure term absent): {T_bar:.1f} K")
print(f"False T from reversed pressure sign: {T_wrong:.1f} K")
print(f"Double fraction at 500 K and 1 mbar: {x_500:.5f}")
print(f"Double/single ratio at 500 K, formula: {weight_double(500.0):.1f}")
print(f"Methane mass: {mass/const.atomic_mass:.3f} u")
print(f"Methane translational entropy, T_eq, 1 bar: {S_trans*1e3:.3f} meV/K")
for change in (-0.05, 0.05):
    T = T_fraction(0.5, p, enthalpy=dH + change)
    print(f"T_eq if dH changes by {change:+.2f} eV: {T:.1f} K")
print(f"T_eq with two equivalent hydroxyls: {T_two:.1f} K")
print(f"Shared hydroxyl, double fraction at T_eq: "
      f"{shared_fraction(weight_double(T_eq)):.4f}")
print(f"Shared hydroxyl, double fraction at 500 K: "
      f"{shared_fraction(weight_double(500.0)):.4f}")
for units, T in T_heat.items():
    print(f"T_eq with heat capacity {units:+d} k: {T:.2f} K "
          f"(shift {T-T_eq:+.2f} K)")
print(f"T_eq if standard pressure is 1 atm: {T_atm:.2f} K "
      f"(shift {T_atm-T_eq:+.2f} K)")
print(f"Gas density at T_eq: {density_nm3:.2e} per nm^3")
print(f"Non-ideality, density x 0.1 nm^3: {density_nm3*0.1:.1e}")
print(f"Illustrative activation free energy: {barrier:.2f} eV")
print(f"Forward rate at T_eq: {rates(T_eq)[0]:.2e} 1/s")
print(f"Relaxation time at T_eq: {relaxation[T_eq]:.1f} s")
print(f"Relaxation time at 500 K: {relaxation[500.0]*1e3:.2f} ms")
print("success")
```

Output:

```
Reaction enthalpy: 0.60 eV
Standard reaction entropy: 1.20 meV/K
Standard pressure: 1 bar
Byproduct pressure: 1.00 mbar = 0.750 Torr
Boltzmann constant: 0.086173 meV/K
ln(p/p0): -6.9078
Entropy gain -k ln(p/p0): 0.5953 meV/K
Reaction entropy at p: 1.7953 meV/K
T_eq from formula: 334.21 K = 61.1 C
T_eq from explicit count: 334.21 K
Standard free energy at T_eq: 0.1989 eV
Pressure term at T_eq, formula: -0.1989 eV
Pressure term at T_eq, level sum: -0.1989 eV
Temperature for 10 % double: 302.3 K
Temperature for 90 % double: 373.6 K
10-90 % width: 71.3 K
Slope of T_eq, formula: 36.94 K per decade of pressure
Slope of T_eq, count: 36.94 K per decade of pressure
T_eq at 0.001 mbar: 251.0 K
T_eq at 0.1 mbar: 301.0 K
T_eq at 10 mbar: 375.7 K
T_eq at 1 bar (pressure term absent): 500.0 K
False T from reversed pressure sign: 992.2 K
Double fraction at 500 K and 1 mbar: 0.99900
Double/single ratio at 500 K, formula: 1000.0
Methane mass: 16.043 u
Methane translational entropy, T_eq, 1 bar: 1.512 meV/K
T_eq if dH changes by -0.05 eV: 306.4 K
T_eq if dH changes by +0.05 eV: 362.1 K
T_eq with two equivalent hydroxyls: 323.5 K
Shared hydroxyl, double fraction at T_eq: 0.3333
Shared hydroxyl, double fraction at 500 K: 0.4998
T_eq with heat capacity -2 k: 334.42 K (shift +0.20 K)
T_eq with heat capacity +4 k: 333.82 K (shift -0.39 K)
T_eq if standard pressure is 1 atm: 334.00 K (shift -0.21 K)
Gas density at T_eq: 2.17e-05 per nm^3
Non-ideality, density x 0.1 nm^3: 2.2e-06
Illustrative activation free energy: 1.00 eV
Forward rate at T_eq: 5.80e-03 1/s
Relaxation time at T_eq: 86.2 s
Relaxation time at 500 K: 1.15 ms
success
```
